# Temperature coefficient of the 4H-SiC MOSFET threshold voltage, part 2

We seek the slope $V_T'$ of the threshold voltage of an n-channel transistor on p-type 4H-SiC with uniform acceptor density $N_A$. At threshold the surface electron density $n_s$ equals $N_A$. A prime denotes $d/dT$. Energies in eV and potentials in volts have the same numbers; $k$ is in eV/K, and $q$ is the positive elementary charge in coulombs.

The Fermi level lies $z$ below the conduction edge at the surface and $z_p$ above the valence edge in the bulk. At threshold $z=z_s=kT\ln(N_c/N_A)$, with $z_s'=z_s/T+3k/2$. $N_c,N_v$ are effective densities of states, $E_g$ is the gap, and $\psi=E_g-z_p-z$ is the bending ($\psi_T$ at threshold). $B$ is the gate work function minus the electron affinity $\chi$. $n,p,N_A^-$ are electron, hole and ionized-acceptor densities; in the bulk $p=p_0=iN_A$. $v$ is the potential relative to the bulk, $\varepsilon$ the semiconductor permittivity, $C$ the oxide capacitance per area. With $n_i$ the intrinsic density, $\phi_B=kT\ln(p_0/n_i)$ and $\phi_S=kT\ln(N_A/n_i)$.

The depletion charge is
$$Q_d=\sqrt{2q\varepsilon N_A\psi_T}. \tag{11}$$
$$Q_d'=C_d\psi_T',\qquad C_d=\frac{dQ_d}{d\psi_T}=\frac{Q_d}{2\psi_T}. \tag{12}$$

Acceptor-like traps of density $D(e)$ at depth $e$ below the conduction edge hold $N_{it}$ electrons per area. Their occupation at threshold is
$$f=\frac{1}{1+e^{(z_s-e)/kT}}=\frac{1}{1+y},\qquad y=\frac{N_c}{N_A}e^{-e/kT}, \tag{13}$$
and generally
$$\left(\frac{\partial f}{\partial z}\right)_T=-\frac{f(1-f)}{kT},\qquad
\left(\frac{\partial f}{\partial T}\right)_z=f(1-f)\frac{z-e}{kT^2}. \tag{18}$$
Their capacitance is $C_{it}=-q(\partial N_{it}/\partial z)_T$.

A voltage balance at threshold gave
$$\boxed{V_T'=B'-z_s'+\frac{C_d}{C}\psi_T'-\frac{q}{C}\int D\,f(1-f)\frac{e+\tfrac32kT}{kT^2}\,de} \tag{16}$$

The second route heats at constant gate voltage $V_G$, where $z$ has slope $z_V'$, then restores threshold:
$$(C+C_d+C_{it})z_V'=CB'+C_d(E_g'-z_p')+q\left(\frac{\partial N_{it}}{\partial T}\right)_z. \tag{19}$$
$$dV_G=-S\,dz,\qquad S=1+\frac{C_d}{C}+\frac{C_{it}}{C}. \tag{20}$$
$$V_T'=-S(z_s'-z_V')=S(z_V'-z_s'). \tag{21}$$

The example has $N_A=10^{17}\ \mathrm{cm^{-3}}$, a 50 nm oxide, $C=69.06\ \mathrm{nF/cm^2}$, $B=0.40$ eV, $B'=0$, $\varepsilon=9.7\,\varepsilon_0$, acceptors at 0.20 eV (degeneracy four), and $D(e)=10^{11}+4\times10^{12}\,e^{-e/\sigma}\ \mathrm{cm^{-2}eV^{-1}}$, $\sigma=0.15$ eV, over 1.6 eV. At 300 K, $kT=0.02585$ eV, $z_s=0.1345$ eV, $z_s'=0.578$ meV/K, $C_d/C=0.702$ and $i=0.1524$. Depletion charge supplies 4.110 V of $V_T=5.310$ V. The band, depletion and trap terms of (16) are $-0.578$, $-0.843$ and $-2.231$ mV/K, totalling $-3.652$ mV/K.

### The two results are the same

Divide (19) by $C$ to obtain $Sz_V'$ and insert it in (21):

$$V_T'=B'+\frac{C_d}{C}(E_g'-z_p')+\frac{q}{C}\left(\frac{\partial N_{it}}{\partial T}\right)_z-\left(1+\frac{C_d}{C}+\frac{C_{it}}{C}\right)z_s'.$$

The terms with $C_d$ combine to $(C_d/C)(E_g'-z_p'-z_s')=(C_d/C)\psi_T'$. In the trap terms, the factor multiplying $qDf(1-f)/C$ under the integral is

$$\frac{z_s-e}{kT^2}-\frac{z_s'}{kT}
=\frac{z_s-e}{kT^2}-\frac{z_s+\tfrac32kT}{kT^2}
=-\frac{e+\tfrac32kT}{kT^2}.$$

This is the integrand of (16), and the remaining terms are $B'-z_s'$. The derivations agree term by term.

The second route also shows what happens at constant gate voltage, first within the depletion approximation. The example has $C_{it}/C=4.146$, hence $S=1+0.702+4.146=5.848$. From (21),

$$z_V'=0.578-\frac{3.652}{5.848}=-0.05\ \text{meV/K}.$$

The surface Fermi level hardly moves relative to the conduction edge. The electron density rises mainly because the Boltzmann factor and $N_c$ grow at nearly fixed $z$. In general,

$$\left(\frac{d\ln n_s}{dT}\right)_{V_G}=\frac{z_s'-z_V'}{kT}=-\frac{V_T'}{SkT}.$$

Since $SkT=151.2$ mV, the density grows by about 2.4 percent per kelvin near threshold in this approximation. It leaves out the electron layer, whose charge is small but whose capacitance is not. The semiconductor charge obeys $dQ/d\psi=q\varepsilon(N_A+n_s)/Q$, which is about $2C_d$ at $n_s=N_A$. With the full charge treated below, $S=6.56$, $SkT=169.5$ mV, $z_V'=+0.04$ meV/K, and the growth is about 2.1 percent per kelvin.

### What each derivation assumes

Both take a one-dimensional structure, traps in equilibrium with the surface, traps tied to the conduction edge, constant permittivities and a classical electron layer whose own charge and capacitance are left out.

The first route fixes the surface density at the outset. This removes the Fermi level from the trap occupation and makes the sign of every trap's response visible. It relies on that particular threshold condition and on the Boltzmann relation between $z_s$ and density.

The second route separates the response of the structure from the definition of threshold. Any smooth $z_s(T)$ may be inserted in (21), provided that $S$ and $z_V'$ are evaluated at the chosen operating point. If the depletion charge had an additional temperature dependence at fixed bending, (19) would need the corresponding term.

Suppose threshold is set by a density $n_c(T)$ that equals $N_A$ at 300 K. Then $z_s=kT\ln(N_c/n_c)$, and its slope changes by $-kT\,d\ln n_c/dT$. Equation (21) gives

$$\Delta V_T'=SkT\,\frac{d\ln n_c}{dT}. \tag{22}$$

In a nearly constant surface field $F$, the classical layer has thickness $kT/F$ and holds $n_ckT/F$ electrons per area. If the small change of $F$ with temperature is neglected, fixed sheet density requires $n_c\propto1/T$. Equation (22) then adds $-151.2/300=-0.504$ mV/K, and the slope becomes $-4.156$ mV/K. Keeping the change of $F$ makes the addition $-0.54$ mV/K. With the full semiconductor charge as well, it is $-0.60$ mV/K and the slope is about $-4.1$ mV/K. A temperature coefficient is incomplete without its threshold criterion.

### Dependence on temperature

The computed slope is $-3.652$ mV/K at 300 K, $-3.347$ at 375 K and $-3.111$ at 450 K. The mean from 300 to 450 K is $-3.359$ mV/K, a fall in threshold of 0.504 V. Extending the 300 K slope over this range would overstate the fall by about 9 percent.

The trap term explains the trend. Since $N_c\propto T^{3/2}$, $z_s$ rises to about 0.225 eV at 450 K. There $D(z_s)$ is about $1.0\times10^{12}\ \mathrm{cm^{-2}eV^{-1}}$, compared with $1.73\times10^{12}$ at 300 K. The local estimate $-qD(z_s)z_s'/C$ weakens from $-2.3$ to about $-1.4$ mV/K. The band term strengthens by only 0.05 mV/K and the depletion term, evaluated from (12) at 450 K, by about 0.2 mV/K, so the weakening of the trap term prevails. The Fermi level has moved into a sparser part of the trap distribution.

### Charge at the edges of the depletion layer

The depletion approximation omits the holes and neutral acceptors at the inner edge and the electrons at the surface. The full first integral of Poisson's equation replaces $N_A\psi_T$ by

$$\int_0^{\psi_T}(N_A^-+n-p)\,dv .$$

The electron density falls from $N_A$ at the surface as $e^{-(\psi_T-v)/kT}$ and contributes $kTN_A$. The holes contribute $-kTp_0=-kTiN_A$. With $a=(1-i)/i$, the acceptors contribute

$$N_A\int_0^{\psi_T}\frac{dv}{1+ae^{-v/kT}}
=N_AkT\ln\frac{e^{\psi_T/kT}+a}{1+a}
\simeq N_A(\psi_T+kT\ln i),$$

because $1+a=1/i$ and $e^{\psi_T/kT}\gg a$. The corrected charge is found by replacing $\psi_T$ in the square root by

$$\psi_{\rm eff}=\psi_T+kT(1-i+\ln i). \tag{23}$$

At 300 K the correction is $-0.027$ V. It shrinks on heating as more acceptors ionize, so it adds a positive slope. With the full charge, the coefficient is $-3.500$ instead of $-3.652$ mV/K.

### Quantum confinement

The largest omission evaluated here is quantum confinement. The surface field is 0.330 MV/cm. In a triangular well with an impenetrable oxide wall, Schrödinger's equation becomes Airy's equation, and the levels are

$$E_j=a_j\left(\frac{\hbar^2}{2m_z}\right)^{1/3}(q\mathcal F)^{2/3},$$

where $-a_j$ are the zeros of the Airy function, $m_z$ is the mass along the surface normal and $\mathcal F$ is the field. In this formula alone the energies are in joules. With $m_z=0.33$ electron masses, the lowest level lies 117 meV above the band edge.

At equal $z$, the classical layer holds 9.40 times as many electrons as the quantum layer. To restore the classical sheet density, the Fermi level must rise by $kT\ln9.40=0.058$ eV, so $z$ falls from 0.135 to 0.077 eV. This fills additional traps, and $V_T$ rises by 0.380 V. The slope becomes $-5.164$ mV/K, larger in magnitude by 41 percent of the classical value. These figures belong to the impenetrable wall. A barrier of 2.7 eV with an oxide mass of 0.42 electron masses lowers the first level to 110 meV, the ratio to 7.0 and the shift to 0.33 V, and gives a slope of about $-5.0$ mV/K.

This comparison requires, at each temperature, the sheet density of a classical layer with surface density $N_A$. That density is nearly proportional to $T$. If the lowest level dominates and its energy $E_1$ is constant, the quantum sheet density varies as $Te^{-(z+E_1)/kT}$. Equating the two makes $(z+E_1)/T$ constant, hence

$$z'\simeq\frac{0.077+0.117}{300}\ \text{eV/K}\simeq0.65\ \text{meV/K}.$$

The trap density at 0.077 eV is about $2.5\times10^{12}\ \mathrm{cm^{-2}eV^{-1}}$. The local estimate then gives a trap term near $-3.7$ mV/K. With the band and depletion terms, the sum is about $-5.3$ mV/K, close to the full calculation. Most of the increase comes from the Fermi level reaching denser traps. With $D$ held flat at its value at $z_s$, confinement would change the slope by only about $-0.45$ mV/K. The result depends on how the density continues towards the band edge: the change is about $-1.0$ mV/K if $D$ stops rising at $e=0.1$ eV, and about $-1.7$ mV/K if the exponential continues above the edge up to the lowest level.

### Smaller changes in the material parameters

If the conduction edge takes the whole change of the gap, $\chi$ rises on heating. For a constant gate work function this gives $B'=-0.221$ meV/K and adds $-0.221$ mV/K. A polysilicon gate whose work function also rises on heating would offset some of this, because $B=W-\chi$. If the lower edge of the trap window follows the whole gap change, the slope changes by 0.051 mV/K in size.

Since $Q_d\propto\sqrt\varepsilon$, an assumed relative rise of $\varepsilon$ by $10^{-4}$ per kelvin adds $\tfrac12\times10^{-4}\times4.110$ V/K, or 0.21 mV/K. The slope is then $-3.446$ mV/K. A trap degeneracy factor of two gives $-3.641$ mV/K when it multiplies $y$ in (13) and $-3.635$ mV/K when it divides $y$. The permittivity 9.7 is close to the value perpendicular to the c axis, whereas the field here lies along it. Values of 10.0 to 10.3 raise $V_T$ by 0.06 to 0.13 V and give a slope of $-3.67$ to $-3.68$ mV/K. A hole mass of 2.6 instead of 1.0 gives $-3.73$ mV/K. The material values therefore fix the slope to about two digits.

For slight carrier degeneracy, the Fermi integral gives $n/N_c\simeq w-w^2/\sqrt8$ with $w=e^{-z/kT}$. Inversion lowers $z$ by $kTn/(\sqrt8N_c)$, which is 0.05 meV here. Boltzmann statistics are adequate at the classical threshold.

### Oxide field and bias instability

The oxide field is 1.01 MV/cm at threshold and 3.55 MV/cm at a gate voltage of 18 V, if the semiconductor potential stays near its threshold value. Both are below a rough breakdown field of 10 MV/cm. For tunnelling through a triangular barrier, the semiclassical transmission is $e^{-X}$, where $X$ is twice the integral of the decay constant. A barrier of 2.7 eV and a mass of 0.42 electron masses give $X=195$ and 55. Tunnelling through the ideal oxide is negligible in this model.

Traps inside the oxide can still exchange charge slowly. At the interface, a capture cross-section of $10^{-16}\ \mathrm{cm^2}$ gives a capture time of about 6 ns when the electron density is $N_A$. If the time grows as $e^{2\kappa x}$ with depth $x$ into the oxide, where $\kappa$ is the decay constant for the same barrier and mass, electrons reach about 1.7 nm in one second. The charge measured there depends on the duration and history of the gate bias, so the equilibrium formula does not describe it.

Each $10^{11}\ \mathrm{cm^{-2}}$ of additional trapped electrons raises $V_T$ by 232 mV if located at the interface. The computed fall of 0.504 V between 300 and 450 K corresponds to about $2.2\times10^{11}\ \mathrm{cm^{-2}}$. A change of this size in slowly trapped charge during a temperature series could mask the equilibrium coefficient or double it, depending on its sign.

### Comparison with real transistors

The oxide thickness, doping and trap density are rough values for a planar 4H-SiC power transistor with a passivated interface. Real thresholds are roughly a few volts, so 5.3 V is on the high side. Their slopes are commonly negative and roughly several mV/K, the same order as the model result. This does not validate the individual terms, because the trap profile was chosen rather than measured. Real p-regions are implanted and not uniform, and their traps need not follow a single exponential.

Real devices also break the assumptions of a classical layer and of complete trap equilibrium. In this example confinement changes the slope by about $-1.5$ mV/K, and slow charge shifts the threshold by 232 mV per $10^{11}\ \mathrm{cm^{-2}}$. A threshold extracted at fixed current contains the channel mobility as well. If mobility doubles on heating, the required density halves, and (22) gives a further shift of about $-0.10$ V when $SkT$ is held at its 300 K value; with the charge of the electron layer included, the shift is $-0.11$ V at 300 K and $-0.12$ V at 450 K.

With threshold defined by a classical surface density $N_A$, the equilibrium coefficient of this model is thus about $-3.7$ mV/K. Confinement, compared at the sheet density of that classical layer at each temperature, moves it to about $-5.2$ mV/K for an impenetrable wall and about $-5.0$ mV/K for a finite barrier, with the trap profile assumed here. Another threshold criterion gives other values. The contributions and the separate corrections are listed in the numerical output.

## Computed values

```
Inputs: oxide 50 nm, NA 1.0e+17 cm^-3, B 0.40 eV
Acceptor level 0.20 eV, degeneracy 4; permittivities 9.7, 3.9
Electron masses 0.57, 0.31, 0.33 (c axis), valleys 3; hole 1.0
Traps: flat 1.0e+11, edge 4.0e+12 cm^-2 eV^-1, tail 0.15 eV, window 1.6 eV
Nc, Nv at 300 K: 1.818e+19, 2.509e+19 cm^-3
Gap at 300 K: 3.2534 eV
Gap slope: -0.221 meV/K
Oxide capacitance: 69.06 nF/cm2
Ionized fraction in bulk: 0.1524 (no unit)
zs: 0.1345 eV
zp: 0.1915 eV
Bulk potential phiB 1.4394 V, phiS 1.4880 V
Band bending at threshold: 2.9275 V
Depletion charge: 0.2838 uC/cm2
Filled traps: 4.030e+11 cm^-2
Voltage from depletion 4.110 V, from traps 0.935 V
Slope of zs: 0.578 meV/K
Slope of zp: 0.402 meV/K
Slope of phiB: -0.499 mV/K
Slope of band bending: -1.201 mV/K
Cd/C: 0.702 (no unit)
Cit/C: 4.146 (no unit)
Band term of VT slope: -0.578 mV/K
Depletion term of VT slope: -0.843 mV/K
Trap term of VT slope: -2.231 mV/K
Trap term, sharp-step estimate: -2.320 mV/K
At 300 K: VT 5.310 V, slope -3.652 mV/K
At 375 K: VT 5.048 V, slope -3.347 mV/K
At 450 K: VT 4.806 V, slope -3.111 mV/K
Direct numerical slope at 300 K: -3.652 mV/K
Mean slope 300 to 450 K: -3.359 mV/K
Depletion term if bulk fully ionized: -0.977 mV/K
VT change per e-fold of criterion density: 151.2 mV
VT slope, full Poisson charge: -3.500 mV/K
VT slope, criterion density falling as 1/T: -4.156 mV/K
Surface field: 0.330 MV/cm
Lowest confined level: 117.2 meV
Classical/quantum sheet density at equal zs: 9.40 (no unit)
VT shift from confinement: 0.380 V
VT slope with confinement: -5.164 mV/K
VT slope, permittivity rising 1e-4 per K (assumed): -3.446 mV/K
Extra slope if conduction edge takes all gap change: -0.221 mV/K
VT slope, trap degeneracy 2: -3.641 mV/K
Slope size if trap window follows whole gap change: 0.051 mV/K
Degeneracy shift of zs: 0.0503 meV
Oxide field: threshold 1.01, 18 V gate 3.55 MV/cm
Tunnelling exponents there: 195, 55 (barrier 2.7 eV, mass 0.42)
Interface capture time 5.79 ns (cross-section 1e-16 cm2)
Oxide-trap depth reached in 1 s: 1.74 nm
VT shift per 1e11 cm^-2 trapped electrons: 232.0 mV
```
